# Epstein-Nesbet second-order energy: shifted denominators and diagonal ladder and ring insertions

Second-order Moeller-Plesset theory (MP2) charges a double excitation with a difference of orbital energies. In a regular H6 ring of side 1.8 bohr, in the STO-3G basis, promoting both electrons of one occupied orbital to one virtual orbital costs 1.887 hartree by that measure. The determinant so produced lies only 1.204 hartree above the Hartree-Fock determinant. The second-order contribution of this excitation is then $-0.0076$ hartree with the first denominator and $-0.0119$ hartree with the second. The Epstein-Nesbet energy uses the second. The notes below find what separates the two denominators and which diagrams the difference sums.

## Conventions

The reference $\Phi_0$ is a closed-shell Hartree-Fock determinant with energy $E_0$. Labels $i,j,k,l,m,n$ denote occupied spin orbitals, $a,b,c,d,e,f$ virtual ones, and $p,q,r,s$ either kind. The orbitals are real and diagonalize the Fock operator, with energies $\varepsilon_p$. In $\langle pq|rs\rangle$, electron 1 occupies $p$ and $r$, electron 2 occupies $q$ and $s$, and spin is integrated out. Further,

$$\langle pq\|rs\rangle=\langle pq|rs\rangle-\langle pq|sr\rangle,$$
$$J_{pq}=\langle pq|pq\rangle,\quad K_{pq}=\langle pq|qp\rangle,\quad A_{pq}=J_{pq}-K_{pq}.$$

$K_{pq}$ vanishes for opposite spins, and $A_{pp}=0$.

## Stage 1: two electrons, two orbitals

Let $i$ and $a$ be spatial orbitals of different symmetry, with one-electron energies $h_i$ and $h_a$. The two closed-shell determinants have energies

$$E_0=2h_i+J_{ii},\qquad E_K=2h_a+J_{aa}.$$

An electron in $i$ feels the other electron in $i$. An electron in the virtual orbital $a$ feels both electrons in $i$, one of which has its own spin:

$$\varepsilon_i=h_i+J_{ii},\qquad \varepsilon_a=h_a+2J_{ia}-K_{ia}.$$

Eliminating $h_i$ and $h_a$ gives the gap

$$\Delta=E_K-E_0=2(\varepsilon_a-2J_{ia}+K_{ia})+J_{aa}-2(\varepsilon_i-J_{ii})-J_{ii}$$
$$=2(\varepsilon_a-\varepsilon_i)+J_{ii}+J_{aa}-4J_{ia}+2K_{ia}.$$

**Limit of weak coupling.** Symmetry keeps the single excitations out, so the problem is a $2\times2$ matrix with coupling $v=\langle ii|aa\rangle=K_{ia}$. The correlation energy $e$ obeys $e(e-\Delta)=v^2$, whose lower root is

$$e=\frac{\Delta}{2}-\sqrt{\frac{\Delta^2}{4}+v^2}=-\frac{v^2}{\Delta}+\frac{v^4}{\Delta^3}-\dots$$

For small $v$ at fixed $\Delta>0$, the leading term contains the determinant gap $\Delta$, not $2(\varepsilon_a-\varepsilon_i)$.

## Stage 2: partitioning with many determinants

Let $Q$ be the space of all determinants other than $\Phi_0$. The Schroedinger equation splits into

$$E_0c_0+H_{0Q}c_Q=Ec_0,\qquad H_{Q0}c_0+H_{QQ}c_Q=Ec_Q.$$

If $c_0\neq0$ and $E-H_{QQ}$ can be inverted, the second equation gives $c_Q=(E-H_{QQ})^{-1}H_{Q0}c_0$. Inserting this in the first,

$$E=E_0+H_{0Q}(E-H_{QQ})^{-1}H_{Q0}.$$

Nothing has been approximated within the chosen basis. Now keep only the diagonal of $H_{QQ}$. With $e=E-E_0$ and $\Delta_K=H_{KK}-E_0$,

$$e=-\sum_K\frac{|H_{0K}|^2}{\Delta_K-e}.$$

This is the Brillouin-Wigner form, with the unknown energy on both sides. Setting $e=0$ on the right gives the Epstein-Nesbet second-order energy (EN2):

$$E_{\rm EN2}=-\sum_K\frac{|H_{0K}|^2}{\Delta_K}.$$

The same result follows from Rayleigh-Schroedinger theory when the zeroth-order Hamiltonian is the diagonal of $H$. The perturbation then has no diagonal elements, so the first-order energy correction is zero.

Which determinants enter? $H$ contains at most two-electron operators, so $H_{0K}=0$ beyond double excitations. For a single excitation,

$$H_{0K}=\pm\Big(h_{ia}+\sum_m\langle im\|am\rangle\Big)=\pm f_{ia}=0,$$

because the Fock matrix $f$ is diagonal. For a double excitation $|H_{0K}|=|\langle ij\|ab\rangle|$; its sign depends on the ordering of orbitals and disappears on squaring.

**Limit of one double.** With a single $K$, the Brillouin-Wigner equation is $e(e-\Delta)=v^2$, which is Stage 1. With all $\Delta_K>0$ its negative root is smaller in magnitude than EN2, because $-e$ enlarges each denominator.

**Limit of distant fragments.** For $M$ identical, non-interacting fragments with localized orbitals, the Brillouin-Wigner equation reads $e=-M\sum_K|H_{0K}|^2/(\Delta_K-e)$, with $K$ running over one fragment. The total $e$ stands in every denominator, so $e$ is not proportional to $M$. Setting it to zero there removes this defect.

## Stage 3: the gap of a general double excitation

A determinant with occupation numbers $n_p$ has energy

$$E[n]=\sum_p h_{pp}n_p+\frac12\sum_{pq}A_{pq}n_pn_q.$$

Let $n$ belong to $\Phi_0$, and change it by $\delta_i=\delta_j=-1$, $\delta_a=\delta_b=+1$. Since $A_{pq}=A_{qp}$,

$$E[n+\delta]-E[n]=\sum_p\delta_p\Big(h_{pp}+\sum_mA_{pm}\Big)+\frac12\sum_{pq}A_{pq}\delta_p\delta_q.$$

The bracket is $\varepsilon_p$. The first sum is therefore the Moeller-Plesset denominator

$$D=\varepsilon_a+\varepsilon_b-\varepsilon_i-\varepsilon_j.$$

In the second sum each pair appears twice, which cancels the factor $\tfrac12$. The product $\delta_p\delta_q$ is $+1$ for the pairs $ij$ and $ab$, and $-1$ for the four mixed pairs. Hence $\Delta_K=D+S$ with

$$S=A_{ab}+A_{ij}-A_{ia}-A_{ib}-A_{ja}-A_{jb},$$

and

$$E_{\rm EN2}=-\sum_{i<j,\;a<b}\frac{|\langle ij\|ab\rangle|^2}{D+S}.$$

Each term of $S$ repairs a miscount in $D$. Virtual orbital energies include repulsion from $i$ and $j$, which have been vacated; this must be subtracted. The sum $\varepsilon_i+\varepsilon_j$ counts the $ij$ repulsion twice, although removing both electrons removes it once; one $A_{ij}$ is restored. The electrons in $a$ and $b$ repel each other, which orbital energies omit.

Each $A_{pq}$ is the expectation value of the positive repulsion $1/r_{12}$ in an antisymmetrized pair state, so $A_{pq}\ge0$. Two terms raise the gap and four lower it. The sign of $S$ is not fixed by this, but a negative $S$ is natural when the integrals have similar sizes.

**Limit of one spatial pair.** For $i{\uparrow}\,i{\downarrow}\to a{\uparrow}\,a{\downarrow}$, $A_{ij}$ becomes $J_{ii}$ and $A_{ab}$ becomes $J_{aa}$. Two mixed pairs have equal spins and give $J_{ia}-K_{ia}$ each; two have opposite spins and give $J_{ia}$ each. Thus

$$S=J_{ii}+J_{aa}-4J_{ia}+2K_{ia},$$

as in Stage 1. All H6 numbers here use real cosine and sine waves round the ring as orbitals, for the occupied and the virtual degenerate pairs alike. The excitation quoted at the start takes both electrons from the occupied cosine wave with one period to the virtual cosine wave with two periods. In hartree,

$$S=0.475975+0.488267-4(0.471749)+2(0.119878)=-0.6830,$$
$$D+S=1.8871-0.6830=1.2041.$$

The coupling is $0.1199$, so the two second-order terms are $-0.1199^2/1.8871=-0.0076$ and $-0.1199^2/1.2041=-0.0119$.

## Stage 4: the shift as a set of diagram vertices

Relative to $\Phi_0$, normal ordering (braces) gives

$$H-E_0=\sum_p\varepsilon_p\{p^\dagger p\}+\frac14\sum_{pqrs}\langle pq\|rs\rangle\{p^\dagger q^\dagger sr\}.$$

The first term supplies $D$ on a double excitation. Let $W$ be the part of the second that turns doubles into doubles. It must destroy as many particles and holes as it creates, which leaves three pieces:

$$\frac14\sum\langle ab\|cd\rangle a^\dagger b^\dagger dc,\qquad \frac14\sum\langle kl\|ij\rangle\, j\,i\,k^\dagger l^\dagger,$$
$$\sum\langle kb\|cj\rangle\,b^\dagger j\,k^\dagger c.$$

The last has coefficient 1 because four equal choices place one occupied and one virtual label on each side. The reorderings are even permutations, so no sign arises.

Apply them to a general double-excitation state,

$$\Psi=\frac14\sum t_{ij}^{ab}\,a^\dagger i\,b^\dagger j\,\Phi_0=\frac14\sum t_{ij}^{ab}\,a^\dagger b^\dagger ji\,\Phi_0,$$

with $t$ antisymmetric in $ij$ and in $ab$.

* In the first piece, $dc$ removes two particles in two ways that are equal by antisymmetry. The new amplitude is $\frac12\sum_{cd}\langle ab\|cd\rangle t_{ij}^{cd}$, a particle-particle ladder.
* In the second, $k^\dagger l^\dagger$ fills two holes, again in two equal ways. The result is $\frac12\sum_{kl}\langle kl\|ij\rangle t_{kl}^{ab}$, a hole-hole ladder.
* In the third, $k^\dagger c$ removes one of two particles and one of two holes: four equal ways, which cancel the $\frac14$. Since $k^\dagger c\,c^\dagger k\,\Phi_0=\Phi_0$, the sign is plus. What remains is $\sum X_{ij}^{ab}\,a^\dagger i\,b^\dagger j\,\Phi_0$ with $X_{ij}^{ab}=\sum_{kc}\langle kb\|cj\rangle t_{ik}^{ac}$.

To write the third result with the prefactor $\frac14$, $X$ is antisymmetrized by $P(ij)g_{ij}=g_{ij}-g_{ji}$ and likewise $P(ab)$. Altogether

$$(Wt)_{ij}^{ab}=\frac12\sum_{cd}\langle ab\|cd\rangle t_{ij}^{cd}+\frac12\sum_{kl}\langle kl\|ij\rangle t_{kl}^{ab}$$
$$+P(ij)P(ab)\sum_{kc}\langle kb\|cj\rangle t_{ik}^{ac}.$$

The antisymmetrized particle-hole vertex holds two kinds of diagram:

$$\langle kb\|cj\rangle=\langle kb|cj\rangle-\langle kb|jc\rangle.$$

In $\langle kb|cj\rangle$, the pair $k,c$ disappears at one end of the interaction line and the pair $j,b$ appears at the other. This is the ring vertex. In $-\langle kb|jc\rangle$, a hole line continues through one end and a particle line through the other. This is the particle-hole ladder vertex, with the minus sign of particle-hole attraction. The names refer to the inserted vertex; exchanging labels in the outer interactions can change how the lines close into loops.

**Limit of an unchanged double.** Start with one double, $t_{ij}^{ab}=1$ and its antisymmetric partners, and read off the same component of $Wt$.

* The labels $c,d$ can be $a,b$ in two orders, so the first term gives $\frac12\cdot2\langle ab\|ab\rangle=A_{ab}$.
* The second gives $A_{ij}$ in the same way.
* In the unpermuted third term, $t_{ik}^{ac}$ requires $k=j$ and $c=b$. The vertex is $\langle jb\|bj\rangle=K_{jb}-J_{jb}=-A_{jb}$.
* Exchanging $i$ and $j$ brings a minus sign from $P(ij)$ and another from $t_{ji}^{ab}=-1$, leaving $-A_{ib}$. The other permutations give $-A_{ja}$ and $-A_{ia}$.

The sum is $S$. The shift thus consists of the diagonal particle-particle ladder $A_{ab}$, the diagonal hole-hole ladder $A_{ij}$, four diagonal particle-hole ladders $-J_{me}$ and four diagonal rings $+K_{me}$, with $m=i,j$ and $e=a,b$.

## Stage 5: summing the insertions

In Moeller-Plesset theory, measured from $E_0$, each intermediate double brings a factor $-1/D$. A chain with $n$ insertions of $W$ between the two outer interactions belongs to order $n+2$. If every insertion returns the same double, $W$ is replaced by $S$, and with $v=\langle ij\|ab\rangle$ the chain is

$$v^2\Big(-\frac1D\Big)^{n+1}S^n=-\frac{v^2}{D}\Big(-\frac SD\Big)^n.$$

Summing over $n$ as a geometric series,

$$-\frac{v^2}{D}\sum_{n=0}^{\infty}\Big(-\frac SD\Big)^n=-\frac{v^2}{D+S},\qquad |S|<D.$$

EN2 is therefore the sum, to all orders, of diagonal ladder and ring insertions. It is not the sum of all ladders and rings. Insertions that change the double are missing, as are chains through singles, triples or quadruples and the renormalization terms of higher orders.

For $D>0$ and $S<0$, convergence is the same condition as $D+S>0$. The closed formula needs only a nonzero denominator, but a denominator comparable with the coupling makes second order unreliable.

**Limit of few insertions.** The term $n=0$ is MP2. The term $n=1$ is $+v^2S/D^2$, the diagonal part of the third-order energy $\sum_{KL}v_KW_{KL}v_L/(D_KD_L)$. For H6 its parts, in hartree, are

* particle-particle ladder: $+0.0115$
* hole-hole ladder: $+0.0111$
* particle-hole ladder: $-0.0454$
* ring: $+0.0058$

They add to $-0.0170$. The off-diagonal part is $+0.0035$, so the full third-order energy is $-0.0135$ hartree. Particle-hole attraction dominates the diagonal part in this system.

The largest $|S/D|$ among coupled doubles is 0.42, so the series converges. Its partial sums are $-0.0531$, $-0.0701$, $-0.0757$ and $-0.0776$ hartree through $n=0,1,2,3$, and $-0.0786$ through $n=10$, which is EN2 to the digits shown.

## Stage 6: what the neglected couplings do

Correlation energies of the ring, with their ratios to full configuration interaction (full CI) in the same basis:

| Level | Energy / hartree | Ratio |
|---|---:|---:|
| MP2 | −0.0531 | 0.71 |
| MP2 + third order | −0.0666 | 0.89 |
| EN2 | −0.0786 | 1.05 |
| EN2 + third order | −0.0707 | 0.95 |
| Brillouin-Wigner, diagonal $Q$ | −0.0746 | 1.00 |
| Full CI | −0.0747 | 1 |

EN2 is $-2.14$ eV and full CI $-2.03$ eV. Full CI solves the electronic problem within this minimal basis; it leaves out basis-set incompleteness, nuclear motion and relativity. The basis effect is large: the full CI correlation energy is $-0.088$ hartree in 6-31G, and CCSD(T) gives $-0.137$ hartree in cc-pVDZ. EN2 is 1.05 and 1.08 times these values, and MP2 0.76 and 0.81 times.

EN2 overshoots here. Its first correction comes from the couplings it dropped,

$$E_{\rm EN3}=\sum_{K\ne L}\frac{H_{0K}H_{KL}H_{L0}}{\Delta_K\Delta_L}=+0.0079\ \text{hartree},$$

a tenth of EN2 in magnitude. The Brillouin-Wigner value omits the same couplings, so its closeness to full CI must involve a cancellation of errors and does not establish its accuracy elsewhere.

## Stage 7: dependence on the orbitals

**Degenerate orbitals.** The occupied cosine and sine waves with one period round the ring are degenerate, and any rotation between them leaves the Hartree-Fock state unchanged. MP2 is unchanged too: $D$ is common to the degenerate set, and the sum of $v^2$ over that set is invariant. $S$ depends on the individual orbital densities and has no such protection. A rotation by 45 degrees changes EN2 from $-0.0786$ to $-0.0775$ hartree, or 1.4 per cent. Over real rotations of both degenerate pairs and complex waves, the ratio of EN2 to full CI ranges from 1.03 to 1.05, and that of the Brillouin-Wigner value from 0.98 to 1.00. An EN2 value therefore needs a statement of the orbitals used.

**Two distant copies.** With orbitals localized on each fragment and the separation $R$ taken to infinity, $v$ survives only when all four orbitals lie on one fragment; the dispersion couplings, with one excitation on each copy, fall off as $R^{-3}$. $S$ then has its one-fragment value, and EN2 is additive. Now spread each orbital over both copies $A$ and $B$:

$$p_\pm=(p_A\pm p_B)/\sqrt2.$$

Orbital energies, and hence $D$, are unchanged. The density of $p_\pm$ is half on each copy, so a Coulomb integral becomes $\frac14(J_{pq}+J_{pq})=\frac12J_{pq}$ when the interaction between copies is neglected. The product $p_\pm q_\pm$ also has weight $\frac12$ on each copy, up to signs that square away, so $K_{pq}$ is halved as well.

A coupling becomes $\frac14(v\pm v)$: it is $v/2$ for 8 of the 16 sign choices and zero for the rest. The sum of squares is $8v^2/4=2v^2$, as for two separate fragments, but every contributing denominator is now $D+S/2$. MP2 stays additive and EN2 does not.

Two rings $10^4$ bohr apart give EN2 energies of $-0.1572$ hartree with localized orbitals, twice the single-ring value, and $-0.1266$ hartree with spread orbitals. MP2 gives $-0.1062$ hartree in both cases.

**Spin.** Determinants that differ only in how spins are distributed over the same spatial orbitals share $D$, but can differ in $S$, because exchange acts only between equal spins. This disturbs the amplitude ratios that a singlet requires. The normalized first-order EN state of the ring has $\langle S^2\rangle=3.6\times10^{-4}\,\hbar^2$, where $S^2$ is here the squared total spin; the corresponding Moeller-Plesset state has zero within numerical precision.

The numerical check compares the gaps, couplings and diagram vertices with the explicit 400-determinant Hamiltonian of the ring.

## Values computed for the example and the checks

```
H6 ring, STO-3G, 6 electrons in 6 orbitals
side of hexagon: 1.800000 bohr
Hartree-Fock total energy: -3.160278 hartree
orbital energy k=0: -0.781513 hartree
orbital energy k=1 cos: -0.432949 hartree
orbital energy k=1 sin: -0.432949 hartree
orbital energy k=2 cos: 0.510623 hartree
orbital energy k=2 sin: 0.510623 hartree
orbital energy k=3: 1.132802 hartree
number of determinants / doubles: 400 / 99
Sample double: i = k=1 cos (both spins), a = k=2 cos (both spins)
J_ii: 0.475975 hartree
J_aa: 0.488267 hartree
J_ia: 0.471749 hartree
K_ia: 0.119878 hartree
coupling magnitude |<ij||ab>|: 0.119878 hartree
MP denominator D: 1.887145 hartree
shift S: -0.682999 hartree
EN denominator D+S: 1.204146 hartree
sample term in MP2: -0.007615 hartree
sample term in EN2: -0.011934 hartree
Diagonal part of the third-order MP energy, by vertex class
particle-particle ladder: 0.011544 hartree
hole-hole ladder: 0.011055 hartree
particle-hole ladder: -0.045389 hartree
ring: 0.005786 hartree
sum of diagonal third-order parts: -0.017004 hartree
off-diagonal third-order part: 0.003468 hartree
full third-order MP energy: -0.013536 hartree
largest |S/D| among coupled doubles: 0.420117
series through n=0: -0.053101 hartree
series through n=1: -0.070105 hartree
series through n=2: -0.075701 hartree
series through n=3: -0.077590 hartree
series through n=5: -0.078474 hartree
series through n=10: -0.078604 hartree
Correlation energies
MP2: -0.053101 hartree
MP2 + third order: -0.066637 hartree
EN2: -0.078605 hartree
EN2 in eV: -2.138947 eV
Brillouin-Wigner EN second order: -0.074607 hartree
EN third-order term: 0.007856 hartree
EN2 + third order: -0.070749 hartree
full CI: -0.074747 hartree
full CI in eV: -2.033975 eV
weight of reference in full CI: 0.949324
<S^2> of first-order state, EN: 3.610e-04 (hbar^2)
MP2 after 45 degree rotation of k=1 pair: -0.053101 hartree
EN2 after 45 degree rotation of k=1 pair: -0.077504 hartree
separation of two rings: 10000.000000 bohr
two rings, MP2, spread orbitals: -0.106202 hartree
two rings, EN2, local orbitals: -0.157210 hartree
two rings, EN2, spread orbitals: -0.126583 hartree
```
